QUESTION

A model crystal of the silicon type has been implanted with a dose Q of dopant ions. The implant leaves n excess self-interstitials per ion, all stored in {311} defects that lie in a thin sheet at depth Rp. The wafer is then held at temperature T. While the defects last, they feed free interstitials into the crystal, and dopants that diffuse by way of interstitials move faster than in equilibrium. This is transient enhanced diffusion, TED. Its duration τ is defined here as the time in which the defects are used up.

Show by two independent methods that

τ = 4π a³ Rp n Q exp((Eb + Em)/kT) / D0,

evaluate τ for a soak at 1000 °C, and state what each method assumes.

Conventions and model

• x is the depth below the surface, and C(x,t) is the concentration of free interstitials per volume.
• M(t) is the number of stored interstitials per area. At the start M = N0 = nQ.
• Free interstitials diffuse with D = D0 exp(−Em/kT), where Em is the migration energy and D0 does not depend on temperature.
• The surface is a perfect sink, C(0,t) = 0. The equilibrium concentration is set to zero, so C means the excess.
• Each stored interstitial counts as one site, which captures free interstitials that come within a distance a.
• Each site releases an interstitial at the rate e = (D/a²) exp(−Eb/kT), where Eb is the binding energy.
• There is no sink other than the surface and the defects.

Capture rate of one site. Around an absorbing sphere of radius a, the steady concentration that tends to C far away is C(1 − a/r). The inward current is 4πr² D times its gradient Ca/r², which gives 4πaDC. Both methods use this rate.

METHOD A: PINNED CONCENTRATION AND DIFFUSION FLUX

Step A1. The pinned concentration.
Assume that capture and release at the defects are both fast compared with the net loss of stored interstitials. The two rates per site are then set equal:

4πaD C* = (D/a²) exp(−Eb/kT).

D cancels, and

C* = exp(−Eb/kT) / (4πa³).

M has cancelled as well. The sheet therefore holds the concentration at C* whether it is full or nearly empty.

Step A2. The flux to the surface.
In the steady state the diffusion equation reads d²C/dx² = 0 on each side of the sheet. In front of it, the conditions C(0) = 0 and C(Rp) = C* give the straight line C = C* x/Rp. Behind it, a steady profile without a sink is flat, C = C*, and carries no flux. The flux towards the surface is

J = D C*/Rp.

Step A3. The stored dose.
Every interstitial that reaches the surface has come from the sheet, so dM/dt = −J. Since J does not depend on M,

M(t) = N0 − (D C*/Rp) t.

The stored dose falls linearly and reaches zero at

τ = N0 Rp/(D C*).

Inserting C*, D and N0 = nQ gives

τ = 4π a³ Rp n Q exp((Eb + Em)/kT) / D0.

Step A4. Cost of filling the crystal.
Step A2 took the steady profile for granted. Suppose instead that the crystal holds no free interstitials at t = 0 and is very deep. Behind the sheet the solution is

C = C* erfc((x − Rp)/(2√(Dt))).

Its flux at the sheet is C* √(D/(πt)), and integration over time gives a loss into the depth of 2C* √(Dt/π).

In front of the sheet, multiply the diffusion equation by x and integrate from 0 to Rp. Two integrations by parts, with C(0) = 0 and C(Rp) = C*, give

d/dt ∫ x C dx = D [Rp C′(Rp) − C*].

The flux that leaves the sheet towards the surface is D C′(Rp). Up to time t it has therefore carried away D C* t/Rp plus (1/Rp) ∫ x C dx. Because C lies between 0 and C*, the second term lies between 0 and C* Rp/2.

With u = t/τ, the defects are used up when

u + B√u + δ = 1,  B = 2C* √(Dτ/π)/N0,  0 ≤ δ ≤ C* Rp/(2N0).

Filling the crystal thus shortens the life of the defects, by an amount evaluated below.

Step A5. The end of the enhancement.
When the defects are gone, C is nowhere above C*, and the surface still absorbs. By the comparison principle for the diffusion equation, the concentration a time t′ later is at most C* erf(x/(2√(Dt′))). This bound rises with x, so at all depths up to Rp the ratio C/C* is at most erf(Rp/(2√(Dt′))).

METHOD B: COUNTING RELEASES AND ESCAPES

This method uses neither a pinned concentration nor a concentration profile. It follows one interstitial at a time and asks how often a release leads to the surface.

Step B1. The walk.
Divide the crystal into planes j = 0, 1, 2, … with spacing b. Plane 0 is the surface, and plane m contains the defects, so that mb = Rp. A free interstitial hops to each neighbouring plane at the rate D/b², which reproduces the diffusion coefficient D. The last plane deep in the crystal reflects.

In plane m the interstitial may also be captured. A concentration C there is captured at the rate 4πaDMC per area. It corresponds to bC free interstitials per area of the plane, so each of them is captured at the rate 4πaDM/b.

Step B2. The escape probability.
Let p_j be the probability that an interstitial now in plane j reaches the surface before it is captured. Then p_0 = 1. In every plane without defects, except the last, p_j is the mean of its two neighbours. In the last plane it equals the value one plane nearer to the surface.

Behind the sheet these conditions make p_j constant and equal to p_m. An excursion into the depth therefore does not change the chance of escape. In front of the sheet p_j is linear:

p_j = 1 − (1 − p_m) j/m.

In plane m, the total rate of leaving times p_m equals the sum over the outcomes:

(2D/b² + 4πaDM/b) p_m = (D/b²)(p_(m−1) + p_m).

Here p_(m−1) − p_m = (1 − p_m)/m. Inserting this and multiplying by b gives

4πaDM p_m = D(1 − p_m)/Rp,

and hence

p_m = 1/(1 + 4πa Rp M).

The spacing b has dropped out. So has D, because capture and escape both proceed by diffusion.

Step B3. The rate of evaporation.
The sheet releases eM interstitials per area and time. A fraction p_m of them is lost for good, and the rest return to the defects. If the time spent in flight is neglected,

dM/dt = −eM/(1 + 4πa Rp M).

Step B4. The time.
Write G = 4πa Rp N0 and y = M/N0. Separating the variables and integrating from y = 1 down to y = μ gives

e t = ∫ (1 + Gy)/y dy (from μ to 1) = ln(1/μ) + G(1 − μ).

Dividing by e, and using

G/e = 4πa³ Rp N0 exp(Eb/kT)/D = 4πa³ Rp n Q exp((Eb + Em)/kT)/D0 = τ,

one finds

t = τ [1 − μ + ln(1/μ)/G].

For G → ∞ at fixed μ the logarithmic term vanishes. This leaves t = τ(1 − μ), which is the linear fall of Method A. The line reaches μ = 0 at t = τ, which is the required result.

At finite G the last stored interstitials leave more slowly than the line predicts. When 4πa Rp M is no longer large, recapture no longer dominates, and the loss turns from a constant rate into an exponential decay at the rate e.

NUMERICAL EVALUATION

Given: soak temperature 1000 °C, or 1273.15 K; depth Rp = 50 nm; ion dose Q = 8 × 10¹³ cm⁻².

Assumed parameters of the model: n = 1.2, a = 0.25 nm, D0 = 50 cm²/s, Em = 1.7 eV, Eb = 1.9 eV.

Intermediate values:

• stored dose N0 = 9.60 × 10¹³ cm⁻²
• diffusion coefficient D = 9.32 × 10⁻⁶ cm²/s
• pinned concentration C* = 1.53 × 10¹⁴ cm⁻³
• flux to the surface J = 2.86 × 10¹⁴ cm⁻² s⁻¹
• release rate per site e = 449 s⁻¹
• recapture number G = 151

Result: τ = 0.336 s, which is below one second.

Check on Method A. The condition of Step A4 puts the end of the defects earlier than τ by at most 0.32 percent. After a further τ/100, the bound of Step A5 gives C/C* of at most 0.016 at depths up to Rp. In this model the enhancement there ends with the defects.

Check on Method B. At the start an interstitial is released on average 1/p_m = 1 + G = 152 times before it escapes, if M is held at N0. The stored dose has fallen to the fraction μ = 0.01 after t = 1.02τ, while the straight line would give 0.990τ.

Scaling. τ is proportional to the stored dose nQ and to the depth Rp. With a, D0, n and the energies independent of temperature,

d(ln τ)/d(1/kT) = Eb + Em = 3.60 eV.

The binding energy enters through the number of free interstitials, and the migration energy through their speed. For the same implant at 800 °C the formula gives τ = 152 s, longer by a factor of 453.

Heating ramp. The linear law can be applied at each temperature of a ramp if the steady profile is re-established at each temperature. The fraction of the stored dose lost while the wafer is heated at the rate r from T0 to the soak temperature T1 is

φ = (1/r) ∫ dT/τ(T) (from T0 to T1).

For a given ramp of 250 K/s from 600 °C, φ = 0.436. The defects then last for (1 − φ)τ = 0.189 s of the soak itself. 

WHAT EACH METHOD ASSUMES

Common to both

• All defects lie at one depth Rp, which does not change as they dissolve.
• The surface absorbs every interstitial that reaches it, and there are no other sinks.
• Eb is the same for every stored interstitial, whatever the size of its defect.
• Capture occurs at the rate 4πaDC and release at the rate (D/a²) exp(−Eb/kT) per site. The factor 4πa³ in τ is the ratio of their prefactors.
• T is constant, except in the ramp calculation.

Method A alone

• Capture and release balance at the sheet until the last defect is gone, so C(Rp) = C* throughout.
• The profile of free interstitials is steady. Step A4 replaces this premise by an initially empty, very deep crystal and bounds the change in τ.

Method B alone

• The time spent in flight is neglected, so a released interstitial is at once either back in a defect or at the surface.
• M does not change during one flight.
• The final formula needs G ≫ 1. The balance at the sheet is not assumed but follows in this limit.

How the two are connected. A steady flux J to the surface requires the concentration J Rp/D at the sheet. With the evaporation rate of Step B3 this is

C(Rp) = C* · 4πa Rp M/(1 + 4πa Rp M).

The pinning that Method A assumes is thus the limit 4πa Rp M ≫ 1 of Method B.

The count of one site per stored interstitial does not affect τ in this limit. If a stored interstitial counts as f sites, M is replaced by fM in both the release rate and the capture rate. The evaporation rate becomes efM/(1 + 4πa Rp fM), which tends to e/(4πa Rp) for every f > 0.